# Dynamical-decoupling decay of a donor spin from noise spectra: test program

```python
"""Dynamical-decoupling decay of a donor electron spin.

Result under test: for Gaussian frequency noise beta(t) the coherence is
W = exp(-chi), chi = (1/2 pi) int_0^inf S(w) |Y(w)|^2 dw, where S is the
two-sided noise spectrum and Y the Fourier transform of the switching function
y(t) = +-1.  For Ornstein-Uhlenbeck (OU) noise, C(t) = b^2 exp(-|t|/tau), and
n equally spaced (CPMG) pulses, d = T/n, chi has the closed form
b^2 tau^2 {T/tau - 2n tanh(d/2tau)
           - [1 + (-1)^(n+1) exp(-T/tau)] [1 - sech(d/2tau)]^2}.
Times are in ms, angular frequencies in rad/ms, spectra in rad^2/ms.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(12)


def cpmg(n, T):
    return (np.arange(n) + 0.5) * T / max(n, 1)


def uhrig(n, T):
    return T * np.sin(np.pi * np.arange(1, n + 1) / (2 * n + 2)) ** 2


def segments(pulses, T):
    edges = np.concatenate(([0.0], pulses, [T]))
    signs = (-1.0) ** np.arange(len(pulses) + 1)
    return edges, np.diff(edges), signs


def filter_amplitude(omega, pulses, T):
    edges, lengths, signs = segments(pulses, T)
    total = np.zeros_like(omega, dtype=complex)
    for start, length, sign in zip(edges[:-1], lengths, signs):
        total += (sign * length * np.sinc(omega * length / (2 * np.pi))
                  * np.exp(1j * omega * (start + length / 2)))
    return total


def chi_filter(spectrum, pulses, T, periods=10, graded=True, tail=True):
    """Filter integral by Gauss panels plus the averaged high-frequency tail."""
    n = len(pulses)
    width = 2 * np.pi / T
    count = 2 * max(n, 1) * periods
    low = width * 2.0 ** -np.arange(40, 0, -1) if graded else np.array([])
    edges = np.concatenate(([0.0], low, width * np.arange(1, count + 1)))
    half = np.diff(edges)[:, None] / 2
    omega = (edges[:-1, None] + half * (1 + GAUSS_X)).ravel()
    weight = (half * GAUSS_W).ravel()
    power = np.abs(filter_amplitude(omega, pulses, T)) ** 2
    chi = np.sum(weight * spectrum(omega) * power) / (2 * np.pi)
    if tail:
        u_half = 0.5 / edges[-1]
        u = u_half * (1 + GAUSS_X)
        chi += ((4 * n + 2) / (2 * np.pi)
                * np.sum(u_half * GAUSS_W * spectrum(1 / u)))
    return chi


def ou_spectrum(b, tau):
    return lambda omega: 2 * b**2 * tau / (1 + (omega * tau) ** 2)


def chi_closed(n, T, b, tau):
    if n == 0:
        return b**2 * tau**2 * (T / tau - 1 + np.exp(-T / tau))
    half = T / (2 * n * tau)
    edge = (1 + (-1) ** (n + 1) * np.exp(-T / tau)) * (1 - 1 / np.cosh(half))**2
    return b**2 * tau**2 * (T / tau - 2 * n * np.tanh(half) - edge)


def chi_recursion(pulses, T, b, tau):
    memory, integral = 0.0, 0.0
    _, lengths, signs = segments(pulses, T)
    for length, sign in zip(lengths, signs):
        gain = -np.expm1(-length / tau)
        integral += sign * memory * tau * gain + tau * (length - tau * gain)
        memory = memory * (1 - gain) + sign * tau * gain
    return b**2 * integral


def chi_double_integral(n, T, b, tau, points=2000):
    t = (np.arange(points) + 0.5) * T / points
    y = (-1.0) ** np.searchsorted(cpmg(n, T), t)
    kernel = b**2 * np.exp(-np.abs(t[:, None] - t[None, :]) / tau)
    return 0.5 * (T / points) ** 2 * (y @ kernel @ y)


def decay_time(chi_of_T):
    return np.exp(brentq(lambda s: np.log(chi_of_T(np.exp(s))),
                         np.log(0.05), np.log(300.0), xtol=1e-10))


def telegraph_coherence(n, T, b, tau):
    """Exact coherence for two-state noise +-b with the OU correlation."""
    rate = 1 / (2 * tau)
    hop = rate * np.array([[-1, 1], [1, -1]], dtype=complex)
    state = np.array([0.5, 0.5], dtype=complex)
    _, lengths, signs = segments(cpmg(n, T), T)
    for length, sign in zip(lengths, signs):
        state = expm((hop + 1j * sign * b * np.diag([1, -1])) * length) @ state
    return state.sum().real


def pulse_signals(n, T, b, pulse_length, angle_error):
    """Signals along and across the pulse axis for static Gaussian detuning."""
    sx = np.array([[0, 1], [1, 0]], dtype=complex)
    sy = np.array([[0, -1j], [1j, 0]])
    sz = np.diag([1, -1]).astype(complex)
    detuning = np.linspace(-5 * b, 5 * b, 2001)
    weight = np.exp(-detuning**2 / (2 * b**2))
    weight /= weight.sum()

    def rotate(drive, duration):
        size = np.sqrt(detuning**2 + drive**2)
        safe = np.where(size > 0, size, 1.0)
        c = np.cos(size * duration / 2)[:, None, None]
        s = (np.sin(size * duration / 2) / safe)[:, None, None]
        return (c * np.eye(2)
                - 1j * s * (detuning[:, None, None] * sz + drive * sx))

    free = rotate(0.0, (T / n - pulse_length) / 2)
    pulse = rotate((1 + angle_error) * np.pi / pulse_length, pulse_length)
    total = np.linalg.matrix_power(free @ pulse @ free, n)
    adjoint = np.conj(np.swapaxes(total, 1, 2))
    return [float(np.sum(weight * 0.5 * np.trace(
        s @ total @ s @ adjoint, axis1=1, axis2=2).real)) for s in (sx, sy)]


# Round model parameters, rough regime of a P donor in a silicon-28 device
b, tau, floor = 5.0, 5.0, 0.01
field, temperature = 1.5, 0.1
T1, pulse_length, angle_error = 1000.0, 0.002, 0.01
ou = ou_spectrum(b, tau)


def with_floor(omega):
    return ou(omega) + floor


# Closed form against the definition in the time domain
error_time = 0.0
for n, T in [(0, 0.5), (1, 1.3), (4, 3.0), (5, 20.0)]:
    direct = chi_double_integral(n, T, b, tau)
    error_time = max(error_time, abs(direct / chi_closed(n, T, b, tau) - 1))
assert error_time < 5e-5      # midpoint error near the kernel's kink

# Closed form against segment recursion and frequency quadrature
error_filter = 0.0
for n in (0, 1, 2, 5, 16):
    for T in (0.1, 1.0, 10.0, 100.0):
        exact = chi_closed(n, T, b, tau)
        recursive = chi_recursion(cpmg(n, T), T, b, tau)
        assert abs(recursive / exact - 1) < 1e-6
        numeric = chi_filter(ou, cpmg(n, T), T)
        error_filter = max(error_filter, abs(numeric / exact - 1))
assert error_filter < 1e-5

# Unequally spaced pulses
uhrig_exact = chi_recursion(uhrig(6, 3.0), 3.0, b, tau)
uhrig_numeric = chi_filter(ou, uhrig(6, 3.0), 3.0)
assert abs(uhrig_numeric / uhrig_exact - 1) < 1e-5

# Spectra other than OU: white noise, and 1/omega noise under one echo pulse


def white(omega):
    return floor + 0 * omega


white_exact = floor * 3.0 / 2
error_white = abs(chi_filter(white, cpmg(4, 3.0), 3.0) / white_exact - 1)
error_no_tail = abs(chi_filter(white, cpmg(4, 3.0), 3.0, tail=False)
                    / white_exact - 1)
assert error_white < 1e-5 and error_no_tail > 5e-3
pink_exact = 2.0**2 * np.log(2) / (2 * np.pi)
error_pink = abs(chi_filter(lambda w: 1 / w, cpmg(1, 2.0), 2.0)
                 / pink_exact - 1)
assert error_pink < 1e-5

# Graded panels are needed for free decay in a slow bath
T_star = decay_time(lambda T: chi_filter(ou, cpmg(0, T), T))
error_graded = abs(chi_filter(ou, cpmg(0, T_star), T_star)
                   / chi_closed(0, T_star, b, tau) - 1)
error_ungraded = abs(chi_filter(ou, cpmg(0, T_star), T_star, graded=False)
                     / chi_closed(0, T_star, b, tau) - 1)
assert error_ungraded > 100 * error_graded

# Decay times from the quadrature
pulse_numbers = (1, 4, 16, 64)
T2, T2_floor, T2_slow = {}, {}, {}
for n in pulse_numbers:
    T2[n] = decay_time(lambda T: chi_filter(ou, cpmg(n, T), T))
    T2_floor[n] = decay_time(lambda T: chi_filter(with_floor, cpmg(n, T), T))
    T2_slow[n] = (12 * n**2 * tau / b**2) ** (1 / 3)
    assert abs(chi_closed(n, T2[n], b, tau) - 1) < 1e-5
    assert abs(chi_closed(n, T2_floor[n], b, tau)
               + floor * T2_floor[n] / 2 - 1) < 1e-5
exponent = np.log(T2[64] / T2[16]) / np.log(4)
exponent_floor = np.log(T2_floor[64] / T2_floor[16]) / np.log(4)
assert abs(exponent - 2 / 3) < 0.005 and exponent_floor < exponent
assert abs(T2_slow[64] / T2[64] - 1) < 0.01
T2_1024 = decay_time(lambda T: chi_closed(1024, T, b, tau))
T2_1024_floor = decay_time(
    lambda T: chi_closed(1024, T, b, tau) + floor * T / 2)
assert T2_1024_floor < 2 / floor

# In a fast bath the pulses do not help
fast = ou_spectrum(b, 0.001)
fast_ratio = (chi_filter(fast, cpmg(64, 21.0), 21.0)
              / chi_filter(fast, cpmg(0, 21.0), 21.0))
assert 0.98 < fast_ratio < 1.0

# Filter peak and harmonic-comb approximation
T = T2[16]
grid = np.linspace(0.5, 1.5, 20001) * np.pi * 16 / T
peak = grid[np.argmax(np.abs(filter_amplitude(grid, cpmg(16, T), T)))]
peak_ratio = peak / (np.pi * 16 / T)
assert abs(peak_ratio - 1) < 0.01
T = T2[64]
odd = np.arange(1, 2001, 2)
probe = np.pi * 64 / T
comb = 4 * T / np.pi**2 * ou(odd * probe) / odd**2
chi_64 = chi_filter(ou, cpmg(64, T), T)
assert abs(comb.sum() / chi_64 - 1) < 1e-3
first_share = comb[0] / comb.sum()
S_estimate = np.pi**2 * chi_64 / (4 * T)
assert abs(S_estimate / ou(probe) - 1) < 0.03

# Coherence from simulated OU trajectories
rng = np.random.default_rng(7)
paths, steps, T = 40000, 400, T2[4]
dt = T / steps
y = (-1.0) ** np.searchsorted(cpmg(4, T), (np.arange(steps) + 0.5) * dt)
keep = np.exp(-dt / tau)
noise = b * rng.standard_normal(paths)
phase = np.zeros(paths)
for sign in y:
    phase += sign * noise * dt
    noise = keep * noise + b * np.sqrt(1 - keep**2) * rng.standard_normal(paths)
W_paths = np.cos(phase).mean()
W_error = np.cos(phase).std() / np.sqrt(paths)
assert abs(W_paths - np.exp(-chi_closed(4, T, b, tau))) < 4 * W_error + 2e-4

# Same spectrum, non-Gaussian noise: agreement when the noise is weak; at full
# strength the gap is large for n = 1 and smaller for n = 64
weak = 0.01 * b
weak_chi = -np.log(telegraph_coherence(1, T2[1], weak, tau))
assert abs(weak_chi / chi_closed(1, T2[1], weak, tau) - 1) < 1e-3
W_tele = {n: telegraph_coherence(n, T2[n], b, tau) for n in (1, 64)}
assert abs(W_tele[1] - np.exp(-1)) > abs(W_tele[64] - np.exp(-1))
assert W_tele[1] - np.exp(-1) > 0.1

# Other neglected effects, at the 64-pulse decay time
along, across = pulse_signals(64, T2[64], b, pulse_length, angle_error)
along_ok, across_ok = pulse_signals(64, T2[64], b, pulse_length, 0.0)
assert 1 - along < 1 - across
gamma = const.physical_constants["electron gyromag. ratio"][0]
noise_nT = b * 1e3 / gamma * 1e9
floor_pT = np.sqrt(floor * 1e3) / gamma * 1e12
zeeman_ratio = const.hbar * gamma * field / (const.k * temperature)
excited = 1 / (1 + np.exp(zeeman_ratio))

print(f"noise rms b = {b:.1f} rad/ms; as field {noise_nT:.1f} nT")
print(f"correlation time tau = {tau:.1f} ms")
print(f"white floor S0 = {floor:.3f} rad^2/ms; as two-sided field density "
      f"{floor_pT:.1f} pT/sqrt(Hz)")
print(f"OU spectrum at zero frequency = {ou(0.0):.1f} rad^2/ms")
print(f"max rel. error, closed form vs double time integral = {error_time:.1e}")
print(f"max rel. error, filter quadrature vs closed form = {error_filter:.1e}")
print(f"Uhrig 6 pulses, T = 3 ms: chi recursion {uhrig_exact:.6f}, "
      f"quadrature {uhrig_numeric:.6f}")
print(f"white noise, 4 pulses: rel. error with tail {error_white:.1e}, "
      f"without tail {error_no_tail:.1e}")
print(f"1/omega noise, 1 pulse: rel. error = {error_pink:.1e}")
print(f"free decay: rel. error graded {error_graded:.1e}, "
      f"ungraded {error_ungraded:.1e}")
print(f"free-decay time = {T_star:.4f} ms; static-noise value sqrt(2)/b = "
      f"{np.sqrt(2) / b:.4f} ms")
for n in pulse_numbers:
    print(f"n = {n}: T2 OU {T2[n]:.3f} ms, slow-bath formula "
          f"{T2_slow[n]:.3f} ms, OU + floor {T2_floor[n]:.3f} ms")
print(f"n = 1024: T2 OU {T2_1024:.1f} ms, OU + floor {T2_1024_floor:.1f} ms")
print(f"floor-only limit 2/S0 = {2 / floor:.0f} ms")
print(f"exponent of T2 in n, 16 to 64: OU {exponent:.4f}, "
      f"OU + floor {exponent_floor:.4f}")
print(f"fast bath tau = 0.001 ms, T = 21 ms: chi(64)/chi(0) = {fast_ratio:.4f}")
print(f"n = 16 filter peak / (pi n/T) = {peak_ratio:.4f}")
print(f"n = 64 pulse spacing = {T2[64] / 64:.4f} ms")
print(f"n = 64 probe frequency = {probe / (2 * np.pi):.3f} kHz")
print(f"n = 64 first-harmonic share of chi = {first_share:.4f}")
print(f"n = 64 spectrum: estimate {S_estimate:.5f}, "
      f"true {ou(probe):.5f} rad^2/ms")
print(f"trajectories, n = 4 at T2: W = {W_paths:.4f} +- {W_error:.4f}; "
      f"Gaussian value {np.exp(-1):.4f}")
print(f"telegraph noise at Gaussian T2: W(n=1) = {W_tele[1]:.4f}, "
      f"W(n=64) = {W_tele[64]:.4f}")
print(f"rough T1 = {T1:.0f} ms; added exponent T2/(2 T1) at n = 64: "
      f"{T2[64] / (2 * T1):.4f}")
print(f"pulse length = {pulse_length * 1e3:.1f} us; fraction of spacing at "
      f"n = 64: {pulse_length * 64 / T2[64]:.4f}")
print(f"n = 64 signal loss, exact angle: along axis {1 - along_ok:.1e}, "
      f"across axis {1 - across_ok:.1e}")
print(f"n = 64 signal loss, {100 * angle_error:.0f}% angle error: along axis "
      f"{1 - along:.1e}, across axis {1 - across:.3f}")
print(f"field = {field:.1f} T, temperature = {temperature:.1f} K; "
      f"upper-level population = {excited:.1e}")
print("done: every assertion held")
```

Running it gives:

```
noise rms b = 5.0 rad/ms; as field 28.4 nT
correlation time tau = 5.0 ms
white floor S0 = 0.010 rad^2/ms; as two-sided field density 18.0 pT/sqrt(Hz)
OU spectrum at zero frequency = 250.0 rad^2/ms
max rel. error, closed form vs double time integral = 1.3e-05
max rel. error, filter quadrature vs closed form = 5.5e-07
Uhrig 6 pulses, T = 3 ms: chi recursion 0.396958, quadrature 0.396958
white noise, 4 pulses: rel. error with tail 4.0e-06, without tail 1.1e-02
1/omega noise, 1 pulse: rel. error = 5.2e-07
free decay: rel. error graded 9.4e-12, ungraded 1.5e-02
free-decay time = 0.2855 ms; static-noise value sqrt(2)/b = 0.2828 ms
n = 1: T2 OU 1.385 ms, slow-bath formula 1.339 ms, OU + floor 1.382 ms
n = 4: T2 OU 3.381 ms, slow-bath formula 3.374 ms, OU + floor 3.362 ms
n = 16: T2 OU 8.507 ms, slow-bath formula 8.501 ms, OU + floor 8.387 ms
n = 64: T2 OU 21.426 ms, slow-bath formula 21.422 ms, OU + floor 20.661 ms
n = 1024: T2 OU 136.0 ms, OU + floor 105.8 ms
floor-only limit 2/S0 = 200 ms
exponent of T2 in n, 16 to 64: OU 0.6663, OU + floor 0.6504
fast bath tau = 0.001 ms, T = 21 ms: chi(64)/chi(0) = 0.9939
n = 16 filter peak / (pi n/T) = 1.0027
n = 64 pulse spacing = 0.3348 ms
n = 64 probe frequency = 1.493 kHz
n = 64 first-harmonic share of chi = 0.9855
n = 64 spectrum: estimate 0.11516, true 0.11351 rad^2/ms
trajectories, n = 4 at T2: W = 0.3681 +- 0.0030; Gaussian value 0.3679
telegraph noise at Gaussian T2: W(n=1) = 0.8811, W(n=64) = 0.4193
rough T1 = 1000 ms; added exponent T2/(2 T1) at n = 64: 0.0107
pulse length = 2.0 us; fraction of spacing at n = 64: 0.0060
n = 64 signal loss, exact angle: along axis 2.8e-07, across axis 5.8e-02
n = 64 signal loss, 1% angle error: along axis 5.3e-05, across axis 1.116
field = 1.5 T, temperature = 0.1 K; upper-level population = 1.7e-09
done: every assertion held
```
